# Absorption and Emission Lineshapes from the Second-Order Cumulant: a program that tests the result

```python
"""Absorption and emission lineshapes from the second-order cumulant g(t).

Result under test (hbar = 1, hartree atomic units):
  absorption response = exp(-i*w_v*t - g(t)),
  emission response   = exp(+i*(w_v - 2*lam)*t - g(t)),
  g(t) = integral_0^t (t - s) C(s) ds, C = gap autocorrelation function.
Consequences: mirror symmetry about w00 = w_v - lam, mean Stokes shift 2*lam,
and Poisson line weights exp(-S) S^m/m! for one mode at zero temperature.
S: Huang-Rhys factor; Omega: mode frequency; lam = S*Omega; kT: temperature.
Both Hamiltonians are diagonalized in a finite number basis of the ground mode.
"""
import numpy as np
from math import factorial
from scipy import constants
from scipy.optimize import minimize_scalar
from scipy.special import iv

Omega, S, w00, kT = 0.001, 1.5, 0.1, 0.001
lam = S * Omega
w_v = w00 + lam
n_basis = 90
eV = constants.physical_constants["Hartree energy in eV"][0]
kelvin = constants.physical_constants["kelvin-hartree relationship"][0]
per_cm = constants.physical_constants["hartree-inverse meter relationship"][0] / 100

lower = np.diag(np.sqrt(np.arange(1, n_basis)), 1)
ladder_sum = lower + lower.T
E_g = Omega * (np.arange(n_basis) + 0.5)
H_g = np.diag(E_g)


def excited_hamiltonian(huang_rhys):
    vertical = w00 + huang_rhys * Omega
    return (H_g + vertical * np.eye(n_basis)
            - np.sqrt(huang_rhys) * Omega * ladder_sum)


def populations(energies):
    weights = np.exp(-(energies - energies[0]) / kT)
    return weights / weights.sum()


H_e = excited_hamiltonian(S)
E_e, V = np.linalg.eigh(H_e)
p_g, p_e = populations(E_g), populations(E_e)
freq = E_e[None, :] - E_g[:, None]
abs_weight = p_g[:, None] * V**2
em_weight = V**2 * p_e[None, :]
assert abs(E_e[0] - E_g[0] - w00) < 1e-9 * Omega

# Gap correlation functions in each equilibrium, from matrix traces
gap = H_e - H_g


def gap_correlation(energies, vectors, pops, time):
    op = vectors.T @ gap @ vectors
    op = op - np.sum(pops * np.diag(op)) * np.eye(n_basis)
    phase = np.exp(1j * energies * time)
    return np.sum(pops[:, None] * phase[:, None] * op**2 * phase.conj()[None, :])


n_th = 1 / np.expm1(Omega / kT)


def g_closed(time):
    x = Omega * time
    return S * ((2 * n_th + 1) * (1 - np.cos(x)) + 1j * (np.sin(x) - x))


nodes, node_weights = np.polynomial.legendre.leggauss(40)
response_error = 0.0
for time in np.array([0.4, 1.3, 2.9, 5.0, 8.0]) / Omega:
    s = 0.5 * time * (nodes + 1)
    C_g = np.array([gap_correlation(E_g, np.eye(n_basis), p_g, u) for u in s])
    C_e = np.array([gap_correlation(E_e, V, p_e, u) for u in s])
    C_formula = S * Omega**2 * ((n_th + 1) * np.exp(-1j * Omega * s)
                               + n_th * np.exp(1j * Omega * s))
    assert np.max(abs(C_g - C_formula)) < 1e-8 * Omega**2
    assert np.max(abs(C_e - C_g)) < 1e-8 * Omega**2
    g_num = 0.5 * time * np.sum(node_weights * (time - s) * C_g)
    assert abs(g_num - g_closed(time)) < 1e-8
    response_a = np.sum(abs_weight * np.exp(-1j * freq * time))
    response_e = np.sum(em_weight * np.exp(1j * freq * time))
    error_a = abs(response_a - np.exp(-1j * w_v * time - g_num))
    error_e = abs(response_e - np.exp(1j * (w_v - 2 * lam) * time - g_num))
    response_error = max(response_error, error_a, error_e)
assert response_error < 1e-8


# Moments of the separately computed spectra
def moments(weight):
    mean = np.sum(weight * freq) / weight.sum()
    central = [np.sum(weight * (freq - mean)**k) / weight.sum() for k in (2, 3)]
    return mean, central[0], central[1]


mean_a, var_a, third_a = moments(abs_weight)
mean_e, var_e, third_e = moments(em_weight)
var_formula = S * Omega**2 * (2 * n_th + 1)
assert abs(mean_a - w_v) < 1e-9 * Omega
assert abs(mean_a - mean_e - 2 * lam) < 1e-9 * Omega
assert abs(var_a / var_formula - 1) < 1e-8
assert abs(var_e / var_formula - 1) < 1e-8
assert abs(third_a / (S * Omega**3) - 1) < 1e-7
assert abs(third_e / (S * Omega**3) + 1) < 1e-7
shift_weighted = moments(abs_weight * freq)[0] - moments(em_weight * freq**3)[0]

# Thermal line weights and mirror symmetry
quanta = np.rint((freq - w00) / Omega).astype(int)
ks = np.arange(-8, 13)
lines_a = np.array([abs_weight[quanta == k].sum() for k in ks])
lines_e = np.array([em_weight[quanta == -k].sum() for k in ks])
bessel = (np.exp(-S * (2 * n_th + 1)) * ((n_th + 1) / n_th)**(ks / 2)
          * iv(ks, 2 * S * np.sqrt(n_th * (n_th + 1))))
assert np.max(abs(lines_a - bessel)) < 1e-9
assert np.max(abs(lines_e - lines_a)) < 1e-9

# Zero-temperature progression
zero_a, zero_e = V[0, :]**2, V[:, 0]**2
poisson = np.array([np.exp(-S) * S**m / factorial(m) for m in range(12)])
assert np.max(abs(zero_a[:12] - poisson)) < 1e-10
assert np.max(abs(zero_e[:12] - poisson)) < 1e-10


def zero_temperature_peak_separation(huang_rhys):
    energies, vectors = np.linalg.eigh(excited_hamiltonian(huang_rhys))
    top_a, top_e = np.argmax(vectors[0, :]**2), np.argmax(vectors[:, 0]**2)
    return (energies[top_a] - E_g[0]) - (energies[0] - E_g[top_e])


S_weak = 0.5
sep_zero = zero_temperature_peak_separation(S)
sep_weak = zero_temperature_peak_separation(S_weak)
assert abs(sep_zero - 2 * Omega) < 1e-8 * Omega
assert abs(sep_weak) < 1e-8 * Omega

# Counterexample: the excited mode has another frequency, same displacement
Omega_e = 1.2 * Omega
position = ladder_sum / np.sqrt(2 * Omega)
displacement = np.sqrt(2 * S / Omega)
H_changed = (H_g + 0.5 * (Omega_e**2 - Omega**2) * position @ position
             - Omega_e**2 * displacement * position)
V_changed = np.linalg.eigh(H_changed)[1]
changed_a, changed_e = V_changed[0, 1]**2, V_changed[1, 0]**2
assert abs(changed_e / changed_a - Omega_e / Omega) < 1e-7

# Continuous bath J(w) = lam*(w/w_c)*exp(-w/w_c), with integral J/w = lam
w_c = Omega
x_nodes, x_weights = np.polynomial.legendre.leggauss(500)
w_bath = 20 * w_c * (x_nodes + 1)
dw = 20 * w_c * x_weights
J_unit = w_bath / w_c * np.exp(-w_bath / w_c)
coth = 1 / np.tanh(w_bath / (2 * kT))
times = np.linspace(0, 12, 1201) / w_c
dt = times[1]
phase = np.outer(times, w_bath)
g_unit = (2 * coth * np.sin(phase / 2)**2
          + 1j * (np.sin(phase) - phase)) @ (dw * J_unit / w_bath**2)
trapezoid = np.full(len(times), dt)
trapezoid[0] = trapezoid[-1] = dt / 2


def bath_absorption(w, lam_b):
    f = np.exp(1j * (w - w00 - lam_b) * times - lam_b * g_unit)
    return np.sum(trapezoid * f.real) / np.pi


def bath_emission(w, lam_b):
    f = np.exp(-1j * (w - w00 + lam_b) * times - lam_b * g_unit)
    return np.sum(trapezoid * f.real) / np.pi


balance_error = 0.0
for x in np.linspace(-3, 3, 13):
    w = w00 + x * w_c
    ratio = bath_emission(w, lam) / bath_absorption(w, lam)
    balance_error = max(balance_error, abs(ratio * np.exp(x * w_c / kT) - 1))
assert balance_error < 1e-7


def bath_peak_separation(lam_b):
    def peak(shape, centre):
        found = minimize_scalar(lambda x: -shape(centre + x * w_c, lam_b),
                                bounds=(-3, 3), method="bounded",
                                options={"xatol": 1e-7})
        return centre + found.x * w_c
    return peak(bath_absorption, w00 + lam_b) - peak(bath_emission, w00 - lam_b)


lam_broad = 10 * lam
sep_bath, sep_broad = bath_peak_separation(lam), bath_peak_separation(lam_broad)
skew_shift = np.sum(dw * J_unit * w_bath) / np.sum(dw * J_unit * coth)
# The neglected terms fall as 1/lam, so the broad case is used with a 10% margin
assert abs(2 * lam_broad - sep_broad - skew_shift) < 0.1 * skew_shift
assert abs(sep_broad / (2 * lam_broad) - 1) < abs(sep_bath / (2 * lam) - 1)

print(f"Mode frequency Omega = {Omega:.4f} hartree = {Omega * per_cm:.1f} cm^-1")
print(f"Huang-Rhys factor S = {S:.2f}")
print(f"Zero-zero frequency w00 = {w00:.4f} hartree = {w00 * eV:.4f} eV")
print(f"Thermal energy kT = {kT:.4f} hartree = {kT / kelvin:.1f} K")
print(f"Thermal occupation n = {n_th:.5f}")
print(f"Reorganization energy lam = {lam:.5f} hartree")
print(f"Mean absorption frequency = {mean_a:.6f} hartree = {mean_a * eV:.4f} eV")
print(f"Mean emission frequency = {mean_e:.6f} hartree = {mean_e * eV:.4f} eV")
shift = mean_a - mean_e
print(f"Mean Stokes shift = {shift:.6f} hartree = {shift * per_cm:.1f} cm^-1")
print(f"Standard deviation of each spectrum = {np.sqrt(var_a):.6f} hartree")
print(f"Mean shift with w and w^3 factors = {shift_weighted:.6f} hartree")
print(f"Largest response-function error = {response_error:.1e}")
print("T = 0: m, absorption weight, emission weight")
for m in range(7):
    print(f"  {m:d}  {zero_a[m]:.5f}  {zero_e[m]:.5f}")
print("T > 0: k, absorption at w00+k*Omega, emission at w00-k*Omega")
for k, a, e in zip(ks, lines_a, lines_e):
    if -3 <= k <= 6:
        print(f"  {k:+d}  {a:.5f}  {e:.5f}")
print(f"T = 0 separation of strongest lines, S = {S}: {sep_zero:.6f} hartree")
print(f"T = 0 separation of strongest lines, S = {S_weak}: "
      f"{abs(sep_weak):.6f} hartree")
print(f"Changed excited frequency = {Omega_e:.4f} hartree")
print(f"  its T = 0 one-quantum absorption weight = {changed_a:.5f}")
print(f"  its T = 0 one-quantum emission weight = {changed_e:.5f}")
print(f"Bath cutoff w_c = {w_c:.4f} hartree")
print(f"Bath detailed-balance relative error = {balance_error:.1e}")
print(f"Bath, 2*lam = {2 * lam:.4f}: peak separation = {sep_bath:.6f} hartree")
print(f"Bath, 2*lam = {2 * lam_broad:.4f}: peak separation = "
      f"{sep_broad:.6f} hartree")
print(f"Bath skewness correction kappa3/kappa2 = {skew_shift:.6f} hartree")
print("verified")
```

Printed output:

```
Mode frequency Omega = 0.0010 hartree = 219.5 cm^-1
Huang-Rhys factor S = 1.50
Zero-zero frequency w00 = 0.1000 hartree = 2.7211 eV
Thermal energy kT = 0.0010 hartree = 315.8 K
Thermal occupation n = 0.58198
Reorganization energy lam = 0.00150 hartree
Mean absorption frequency = 0.101500 hartree = 2.7620 eV
Mean emission frequency = 0.098500 hartree = 2.6803 eV
Mean Stokes shift = 0.003000 hartree = 658.4 cm^-1
Standard deviation of each spectrum = 0.001802 hartree
Mean shift with w and w^3 factors = 0.002934 hartree
Largest response-function error = 6.2e-14
T = 0: m, absorption weight, emission weight
  0  0.22313  0.22313
  1  0.33470  0.33470
  2  0.25102  0.25102
  3  0.12551  0.12551
  4  0.04707  0.04707
  5  0.01412  0.01412
  6  0.00353  0.00353
T > 0: k, absorption at w00+k*Omega, emission at w00-k*Omega
  -3  0.00707  0.00707
  -2  0.02813  0.02813
  -1  0.08367  0.08367
  +0  0.17231  0.17231
  +1  0.22745  0.22745
  +2  0.20786  0.20786
  +3  0.14206  0.14206
  +4  0.07681  0.07681
  +5  0.03420  0.03420
  +6  0.01291  0.01291
T = 0 separation of strongest lines, S = 1.5: 0.002000 hartree
T = 0 separation of strongest lines, S = 0.5: 0.000000 hartree
Changed excited frequency = 0.0012 hartree
  its T = 0 one-quantum absorption weight = 0.28842
  its T = 0 one-quantum emission weight = 0.34610
Bath cutoff w_c = 0.0010 hartree
Bath detailed-balance relative error = 1.4e-12
Bath, 2*lam = 0.0030: peak separation = 0.002315 hartree
Bath, 2*lam = 0.0300: peak separation = 0.029148 hartree
Bath skewness correction kappa3/kappa2 = 0.000873 hartree
verified
```
